# Non-Abelian wave-packet motion and anomalous velocity of holes in the Luttinger model

## 1. A heavy hole turned by a field

A hole of charge $+e$ in a uniform field $\mathbf E$ feels the force $\mathbf F=e\mathbf E$. Its energy, counted upward from the top of the valence band, is taken from the spherical Luttinger model,
$$H(\mathbf k)=\frac{\hbar^2}{2m_0}\left[\left(\gamma_1+\tfrac52\gamma\right)k^2-2\gamma(\mathbf k\cdot\mathbf S)^2\right],\qquad \gamma>0,$$
where $\mathbf S$ are the spin-3/2 matrices without the factor $\hbar$. The full Hamiltonian is $H(\mathbf k)-\mathbf F\cdot\mathbf r$ with $\mathbf r=i\partial_{\mathbf k}$, so that $\hbar\dot{\mathbf k}=\mathbf F$.

Since $H$ commutes with the helicity $\Lambda=\hat{\mathbf k}\cdot\mathbf S$, its eigenstates can be labelled by $\lambda=\pm\frac32,\pm\frac12$. The bracket becomes $k^2(\gamma_1+\frac52\gamma-2\gamma\lambda^2)$, which gives
$$E_{\rm h}=\frac{\hbar^2k^2}{2m_0}(\gamma_1-2\gamma),\qquad E_{\rm l}=\frac{\hbar^2k^2}{2m_0}(\gamma_1+2\gamma).$$
Heavy holes have $|\lambda|=\frac32$ and light holes $|\lambda|=\frac12$. Each band is doubly degenerate, and the two are separated by $\Delta=2\gamma\hbar^2k^2/m_0$.

Let the hole start at $\mathbf k=k_0\hat{\mathbf x}$ and let the force point along $z$. Then $\mathbf k=(k_0,0,k_z)$, and $\hat{\mathbf k}$ has turned by an angle $\theta$ with $\sin\theta=k_z/k$. Rotating $\mathbf k$ and $\mathbf S$ together leaves $H$ unchanged, which for rotations about $z$ means
$$[S_z,H]=i\,(k_x\partial_{k_y}-k_y\partial_{k_x})H .$$
The sign can be checked on $\mathbf k\cdot\mathbf S$: both sides give $i(k_xS_y-k_yS_x)$. The field term contains no spin. At $k_y=0$, therefore,
$$\frac{d\langle S_z\rangle}{dt}=\frac{i}{\hbar}\langle[H,S_z]\rangle=\frac{k_0}{\hbar}\left\langle\frac{\partial H}{\partial k_y}\right\rangle=k_0\,\dot y ,$$
because $\partial H/\partial(\hbar k_y)$ is the velocity operator. Integration gives
$$k_0\,(y-y_0)=\langle S_z\rangle-\langle S_z\rangle_0. \tag{1}$$
This is conservation of angular momentum about the field, and it needs no adiabatic approximation.

Now suppose that the force is weak enough to keep the hole in the heavy band. The operators $S_\pm$ change the helicity by one unit, while the two heavy states differ by three. Within the heavy doublet the spin therefore has no transverse part, $\langle\mathbf S\rangle=\lambda\hat{\mathbf k}$, and nothing can turn one state into the other. With $y_0=0$, equation (1) gives
$$y=\frac{\lambda\sin\theta}{k_0},\qquad
\dot y=\frac{\lambda}{k_0}\frac{d}{dt}\frac{k_z}{\sqrt{k_0^2+k_z^2}}=\lambda\frac{k_0\dot k_z}{k^3}.$$
Since $\dot{\mathbf k}\times\mathbf k=\dot k_zk_0\hat{\mathbf y}$, the hole has a sideways velocity $\lambda\,\dot{\mathbf k}\times\mathbf k/k^3$. It moves sideways because its spin follows $\hat{\mathbf k}$ and the orbital motion must balance the change of spin.

For light holes this argument is incomplete. The states $\pm\frac12$ are connected by $S_\pm$, so $\langle\mathbf S\rangle$ depends on how the doublet spinor evolves.

## 2. Motion within one doublet

Let $|u_a(\mathbf k)\rangle$, $a=1,2$, span one band, and write the state as $\psi(\mathbf k)=\sum_a c_a(\mathbf k)|u_a(\mathbf k)\rangle$. The position operator acts on both factors:
$$\langle u_a|i\partial_i\psi\rangle=i\partial_ic_a+\sum_bA_i^{ab}c_b,\qquad A_i^{ab}=i\langle u_a|\partial_iu_b\rangle .$$
Within the band, position is thus $R_i=i\partial_i+A_i$. The part of $\mathbf F\cdot\mathbf r$ that leads out of the band has matrix elements of order $F/k$. Dropping it requires
$$\frac{F}{k\Delta}\ll1 .$$
The remaining Hamiltonian is $H_{\rm eff}=E(\mathbf k)-\mathbf F\cdot\mathbf R$.

The components of $\mathbf R$ do not commute:
$$[R_i,R_j]=i\partial_iA_j-i\partial_jA_i+[A_i,A_j]=i\,\Omega_{ij},$$
$$\Omega_{ij}=\partial_iA_j-\partial_jA_i-i[A_i,A_j].$$
With $[R_i,k_j]=i\delta_{ij}$, the Heisenberg equation for $\mathbf k$ is $\dot k_j=(i/\hbar)(-F_i)(i\delta_{ij})=F_j/\hbar$. For the position,
$$\dot R_i=\frac{i}{\hbar}\left([E,R_i]-F_j[R_j,R_i]\right)
=\frac{i}{\hbar}\left(-i\partial_iE-iF_j\Omega_{ji}\right)
=\frac{1}{\hbar}\partial_iE-\Omega_{ij}\dot k_j .$$
The last step uses $\Omega_{ji}=-\Omega_{ij}$ and $F_j=\hbar\dot k_j$.

The internal state follows from $i\hbar\partial_tc=(E-i\mathbf F\cdot\partial_{\mathbf k}-\mathbf F\cdot\mathbf A)c$. Moving the derivative to the left forms the rate of change along $\mathbf k(t)$, namely $i\hbar\,dc/dt=(E-\mathbf F\cdot\mathbf A)c$. The energy gives both components the same phase. The normalized spinor $\eta$ that remains obeys
$$\dot\eta=i\,\dot{\mathbf k}\cdot\mathbf A\,\eta .$$

For a packet whose width in $\mathbf k$ is small compared with $k$, the spinor and $\Omega_{ij}$ may be evaluated at the centre. With $\Omega_{ij}=\epsilon_{ijl}\Omega_l$, the equations of motion are
$$\hbar\dot{\mathbf k}=\mathbf F,\qquad
\dot{\mathbf r}=\frac1\hbar\frac{\partial E}{\partial\mathbf k}-\dot{\mathbf k}\times\langle\boldsymbol\Omega\rangle_\eta,\qquad
\dot\eta=i\,\dot{\mathbf k}\cdot\mathbf A\,\eta. \tag{2}$$
A change of basis $u\to uV(\mathbf k)$ turns $\eta$ into $V^\dagger\eta$ and $\boldsymbol\Omega$ into $V^\dagger\boldsymbol\Omega V$, so the velocity does not depend on the basis.

## 3. The curvature comes from the other band

Let $P$ project onto the doublet and let $Q=1-P$. The second derivatives cancel in the curl of $A$, leaving
$$\partial_iA_j-\partial_jA_i=i\langle\partial_iu_a|\partial_ju_b\rangle-(i\leftrightarrow j).$$
Insert $1=P+Q$ between the derivatives. In the $P$ part, $\langle u_c|\partial_ju_b\rangle=-iA_j^{cb}$. Orthonormality gives $\langle\partial_iu_a|u_c\rangle=-\langle u_a|\partial_iu_c\rangle=iA_i^{ac}$. The product is $A_iA_j$, so the $P$ part of the curl is $i[A_i,A_j]$, which the commutator in $\Omega_{ij}$ removes. Hence
$$\Omega_{ij}^{ab}=i\langle\partial_iu_a|Q|\partial_ju_b\rangle-(i\leftrightarrow j). \tag{3}$$

To evaluate this, take $\mathbf k$ along $z$. A small change $\delta\mathbf k$ turns $\hat{\mathbf k}$ by the rotation vector $\hat{\mathbf k}\times\delta\mathbf k/k=(-\delta k_y,\delta k_x,0)/k$, and the states can be turned with it:
$$|\partial_xu\rangle=-\frac ikS_y|u\rangle,\qquad|\partial_yu\rangle=\frac ikS_x|u\rangle,\qquad|\partial_zu\rangle=0 .$$
Only $\Omega_{xy}=\Omega_z$ survives. Equation (3) gives
$$\Omega_z=\frac{i}{k^2}P(S_xQS_y-S_yQS_x)P
=-\frac{1}{2k^2}P(S_+QS_--S_-QS_+)P .$$
The second form follows from $S_x=(S_++S_-)/2$ and $S_y=(S_+-S_-)/2i$, which give $S_xQS_y-S_yQS_x=\frac i2(S_+QS_--S_-QS_+)$. This operator conserves helicity, so it is diagonal.

- For $\lambda=\frac32$, $S_-$ leads to $\frac12$, outside the band, with squared matrix element 3. $S_+$ gives zero. Thus $\Omega_z=-\frac{3}{2k^2}$.
- For $\lambda=\frac12$, $S_+$ leads to $\frac32$, again with squared element 3. $S_-$ leads to $-\frac12$, which lies inside the band and is removed by $Q$. Thus $\Omega_z=+\frac{3}{2k^2}$.

Reversing $\lambda$ reverses both signs. All four values are contained in
$$\boldsymbol\Omega=-\Lambda\left(2\Lambda^2-\tfrac72\right)\frac{\mathbf k}{k^3},$$
because the factor $\Lambda(2\Lambda^2-\frac72)$ equals $\Lambda$ for $\Lambda^2=\frac94$ and $-3\Lambda$ for $\Lambda^2=\frac14$. Inserting this in (2) gives the Murakami–Nagaosa–Zhang anomalous velocity,
$$\dot{\mathbf r}=\frac{\hbar\mathbf k}{m_b}+\left\langle\Lambda\left(2\Lambda^2-\tfrac72\right)\right\rangle\frac{\dot{\mathbf k}\times\mathbf k}{k^3}, \tag{4}$$
with $m_b=m_0/(\gamma_1\mp2\gamma)$ for heavy and light holes. The heavy-hole case agrees with Section 1.

**What the commutator does.** In polar angles $(\alpha,\beta)$, use the frame $e^{-i\beta S_z}e^{-i\alpha S_y}|\lambda\rangle$. Differentiation gives $A_\alpha=PS_yP$ and $A_\beta=P(\cos\alpha\,S_z-\sin\alpha\,S_x)P$. In the light doublet the projected spin is $S_z\to\frac12\sigma_z$, $S_x\to\sigma_x$, $S_y\to\sigma_y$; the transverse parts are doubled because $\langle\frac12|S_+|-\frac12\rangle=2$. Then
$$\partial_\alpha A_\beta=-\tfrac12\sin\alpha\,\sigma_z-\cos\alpha\,\sigma_x,$$
$$-i[A_\alpha,A_\beta]=\cos\alpha\,\sigma_x+2\sin\alpha\,\sigma_z .$$
The sum is $\frac32\sin\alpha\,\sigma_z$. Dividing by the area factor $\sin\alpha$ gives $k^2\Omega_r=\frac32\sigma_z$, as before. In this frame the curl supplies $-\frac12$ and the commutator $+2$; numerical differentiation of the frame gives the same two values. Leaving out the commutator would give the wrong size and the wrong sign.

## 4. Physical origin of the velocity

The anomalous velocity can also be found without a position operator. While $\mathbf k$ moves, the state is $|u\rangle+|\delta\rangle$, where $|\delta\rangle$ is a small admixture of the other band. To first order the Schrödinger equation gives $i\hbar\,Q|\dot u\rangle=(H-E)|\delta\rangle$, or
$$\langle n|\delta\rangle=\frac{i\hbar\,\dot k_j\langle n|\partial_ju\rangle}{E_n-E}. \tag{5}$$
Differentiating the eigenvalue equation gives $\langle u|\partial_iH|n\rangle=(E-E_n)\langle\partial_iu|n\rangle$. The velocity due to the admixture is therefore
$$\frac2\hbar{\rm Re}\sum_n\langle u|\partial_iH|n\rangle\langle n|\delta\rangle
=-2\,{\rm Re}\left[i\,\dot k_j\langle\partial_iu|Q|\partial_ju\rangle\right]=-\langle\Omega_{ij}\rangle\dot k_j .$$
The band separation has cancelled: a smaller separation gives a larger admixture but a smaller velocity matrix element. This is why (4) contains no $\gamma$ in its second term. The separation still decides whether the first-order treatment is allowed.

## 5. Helicity during the turn

Return to the geometry of Section 1. The direction $\hat{\mathbf k}$ turns by $\theta$ about the axis $\mathbf n=\hat{\mathbf x}\times\hat{\mathbf z}=-\hat{\mathbf y}$. In the co-rotating frame $u_a(\theta)=e^{-i\theta\,\mathbf n\cdot\mathbf S}u_a(0)$ the connection is the projected $\mathbf n\cdot\mathbf S$, and (2) becomes
$$\frac{d\eta}{d\theta}=i\,(\mathbf n\cdot\mathbf S)_P\,\eta .$$

For heavy holes the right side vanishes, so $\lambda$ is constant within the adiabatic approximation.

For light holes $(\mathbf n\cdot\mathbf S)_P=\mathbf n\cdot\boldsymbol\sigma$, so $\eta(\theta)=e^{i\theta\,\mathbf n\cdot\boldsymbol\sigma}\eta(0)$. Since $e^{-i\alpha\,\mathbf n\cdot\boldsymbol\sigma/2}$ rotates a spin-1/2 by $\alpha$, the pseudospin turns backward by $2\theta$ relative to $\hat{\mathbf k}$. A hole that starts with definite helicity $\lambda_0$ has
$$\langle\Lambda\rangle=\lambda_0\cos2\theta .$$
The factor in (4) must therefore be read as an instantaneous expectation value. Treating the light-hole helicity as constant is an approximation for small turns.

With $s=\sin\theta$ and $k_0\dot k_z/k^3=\dot s/k_0$, the light-hole shift is
$$y=-\frac{3\lambda_0}{k_0}\int_0^s(1-2s'^2)\,ds'=-\frac{3\lambda_0}{k_0}\left(s-\tfrac23s^3\right). \tag{6}$$
Equation (1) provides a check. The pseudospin has component $2\lambda_0\cos2\theta$ along $\hat{\mathbf k}$ and $-2\lambda_0\sin2\theta$ along $d\hat{\mathbf k}/d\theta$, whose $z$ component is $\cos\theta$. The transverse spin is twice as large per unit pseudospin as the longitudinal spin, so
$$\langle S_z\rangle=\lambda_0\cos2\theta\sin\theta-2\lambda_0\sin2\theta\cos\theta=\lambda_0(-3s+2s^3),$$
which is $k_0y$ from (6).

**Limits.** For a small turn the heavy and light shifts are $\lambda\theta/k_0$ and $-3\lambda_0\theta/k_0$, equal in size. At $\theta=45^\circ$ the light hole's anomalous velocity passes through zero and then reverses. For $\theta\to90^\circ$ its shift tends to $-\lambda_0/k_0$, one third of the constant-helicity value.

**Force along $\mathbf k$.** Then $\dot{\mathbf k}\times\mathbf k=0$: the direction does not turn, the helicity is constant in both bands and there is no sideways motion. If the force opposes $\mathbf k$, the hole is driven through $k=0$, where the bands touch. A component exactly on this line still stays in its band, because $H$ and the force term both conserve the spin along the line; its helicity only changes sign when $\hat{\mathbf k}$ reverses. A real packet also contains components with a small transverse wave vector. Their direction $\hat{\mathbf k}$ turns rapidly near $k=0$, where $F/(k\Delta)$, which grows as $k^{-3}$, is no longer small. For them equations (2) fail, and part of the packet can pass into the other band.

## 6. Numbers for p-type GaAs

Take the rough values $\gamma_1=7.0$, $\gamma_2=2.1$, $\gamma_3=2.9$. The spherical average is $\gamma=(2\gamma_2+3\gamma_3)/5=2.58$, so the masses are $1/(7.0-5.16)=0.543$ and $1/(7.0+5.16)=0.082$ in units of $m_0$. At $k_0=0.5\ {\rm nm}^{-1}$ the hole energies are 17.5 and 115.8 meV, with $\Delta=98.3$ meV. A field of 0.01 MV/cm gives $F=10^{-3}$ eV/nm and
$$\frac{F}{k_0\Delta}=\frac{10^{-3}}{0.5\times0.0983}=0.020 .$$

The time $\hbar k_0/F$ is 0.329 ps. The anomalous speed at the start is
$$\frac{3}{2}\frac{F}{\hbar k_0^2}=\frac{1.5}{0.5\ {\rm nm^{-1}}\times0.329\ {\rm ps}}=9.1\ {\rm nm/ps}=9.1\times10^5\ {\rm cm/s}$$
in both bands. This is 9% of the heavy hole's ordinary velocity, $1.07\times10^7$ cm/s, and 1.3% of the light hole's, $7.0\times10^7$ cm/s.

The shifts that follow are those of the four-band model; Section 7 shows that for the light hole in GaAs the split-off band changes them strongly. After a turn of $60^\circ$, $s=0.866$ and $\frac23s^3=0.433$. For positive starting helicity,
$$y_{\rm h}=\frac{1.5\times0.866}{0.5}=2.60\ {\rm nm},\qquad
y_{\rm l}=-\frac{1.5\times(0.866-0.433)}{0.5}=-1.30\ {\rm nm}.$$
Holding the light-hole helicity fixed would give $-2.60$ nm, twice the size given by (6). Integrating the four-component Schrödinger equation, with no projection onto a band, gives $+2.59$ and $-1.29$ nm. The light-hole helicity ends at $-0.249$, against $\frac12\cos120^\circ=-0.25$.

The largest difference in shift along the path is 0.061 nm, and it falls to 0.015 nm at one quarter of the field. Its size can be derived. The numerical hole starts in a pure band state, without the admixture (5). At early times its admixture is therefore (5) multiplied by $1-e^{\mp i\omega t}$ with $\hbar\omega=\Delta$ (upper sign for heavy holes), which solves the first-order Schrödinger equation and vanishes at $t=0$. For a state of definite helicity the product $\langle u|\partial_yH|n\rangle\langle n|\delta\rangle$ with (5) is real, so the sideways velocity is $v_a(1-\cos\omega t)$. The shift then oscillates about the law with amplitude
$$\frac{v_a}{\omega}=\frac{3}{2k_0}\frac{F}{k_0\Delta}=3\ {\rm nm}\times0.0203=0.061\ {\rm nm}.$$
The factor $1-e^{\mp i\omega t}$ reaches the magnitude 2, which gives a peak population of the other band of $4|\delta|^2=4\times\frac34\times0.0203^2=1.2\times10^{-3}$, which is also the computed maximum.

## 7. The model beside the real material

**Scattering.** A rough mobility of 400 cm²/Vs with the heavy mass gives a scattering time of 0.124 ps. The $60^\circ$ turn takes 0.570 ps, so it is a collision-free ideal. Within one scattering time $\hat{\mathbf k}$ turns by $21^\circ$, and the shifts are about $+1.1$ nm (heavy) and $-1.0$ nm (light, $-1.1$ nm at fixed helicity). The same time is used for both bands. At 116 meV the light hole lies well above the optical phonon energy of roughly 36 meV and can emit phonons, so its own time may be shorter. The broadening $\hbar/\tau=5.3$ meV is small compared with $\Delta$.

**Warping.** The spherical average is itself a sizeable source of error. With $\gamma_2\neq\gamma_3$ the heavy-hole value of $k^2|\Omega_r|$ is 2.86 along [100], 1.23 along [110] and 1.02 along [111], instead of 1.5. Along [100] the transverse coupling is set by $\gamma_3$ and the separation by $\gamma_2$, which gives $1.5(\gamma_3/\gamma_2)^2=2.86$. In these three directions the spherical result is thus right within a factor of two. The shifts change accordingly. With the force along [001], the four-band $60^\circ$ shifts are about $+3.2$ nm (heavy) and $-2.1$ nm (light) for a start along [100], and about $+1.9$ and $-0.9$ nm for a start along [110], instead of $+2.6$ and $-1.3$ nm.

**Split-off band.** At the starting $k_0$, adding this band at 340 meV in a spherical six-band model lowers the light-hole energy to 100 meV. The factor multiplying $\dot{\mathbf k}\times\mathbf k/k^3$ in (4), taken for helicity $+\frac12$, changes from $-1.50$ to $-1.22$, a reduction of 19% in size. For helicity $+\frac32$ the factor stays at 1.50. The light-hole error grows quickly during the turn, because $k$ grows too. At $60^\circ$ it has doubled to $1.0\ {\rm nm}^{-1}$, where the four-band light-hole energy would be 463 meV, above the split-off energy itself. Integrating the six-band Schrödinger equation gives a light-hole shift of about $-0.5$ nm after $60^\circ$ instead of $-1.3$ nm, and about $-0.8$ nm instead of $-1.0$ nm within one scattering time. These six-band values are still spherical; with warping included the $60^\circ$ light-hole shift is about $-1.35$ nm for a start along [100] and about $-0.1$ nm for a start along [110], both with the force along [001]. Equation (6) is therefore a result for light holes well below the split-off energy, and its $60^\circ$ value is not a prediction for GaAs.

**Temperature and field.** At 300 K, $k_BT=26$ meV and a typical thermal heavy hole has $k=0.74\ {\rm nm}^{-1}$. Since the anomalous speed scales as $k^{-2}$ at fixed field and angle, it is then $(0.5/0.744)^2=0.45$ of the value above. Tunnelling across the gap of about 1.42 eV is negligible: the barrier is 1420 nm long, and the decay length at midgap is about 1.3 nm.

**Packet size.** A width of $0.05\ {\rm nm}^{-1}$ in $k$ corresponds to 10 nm in space, so the shift is a displacement of the mean position by less than the packet's own width. Averaging $\mathbf k/k^3$ over an isotropic Gaussian of this width, centred at $k_0\hat{\mathbf x}$, leaves the central value unchanged to six digits. The reason is that each component of that field is harmonic away from $k=0$, so its mean over any sphere that does not enclose $k=0$ equals its value at the centre of the sphere.

The splitting of each doublet by the missing inversion centre of GaAs has been left out. It would add to (2) a precession of $\eta$ and a term in the ordinary velocity that depends on $\eta$. For light holes both are large. A term $b\,\mathbf S\cdot\boldsymbol\kappa$ with $\kappa_x=k_x(k_y^2-k_z^2)$ and cyclic, and a rough $|b|\approx80$ eV Å$^3$, splits the light doublet by about 30 meV at $\mathbf k=(0.5,0,0.5)\ {\rm nm}^{-1}$, far above the turning scale $F/k_0=2$ meV. In the four-band model it moves the $60^\circ$ light-hole shift from $-1.3$ nm to about $-2.6$ nm for a start along [100], while the heavy-hole shift changes by about 0.1 nm. The law $\langle\Lambda\rangle=\lambda_0\cos2\theta$ and equation (6) thus belong to inversion-symmetric crystals, not to light holes in GaAs. At a given $\mathbf k$, opposite helicities of one band drift in opposite directions, so with equal occupation their sideways charge currents cancel while the two helicities still separate. Reversing $\mathbf k$ at fixed helicity also reverses the drift, so over an isotropic distribution of $\mathbf k$ this separation averages to zero. The product of spin and drift does not average to zero, because the spin $\lambda\hat{\mathbf k}$ reverses together with the drift. It has opposite signs in the two bands, and it is only part of the spin current. The admixture (5) contributes to $\frac12\{S_x,v_y\}$ at the same order in $F$, and with it the heavy and light contributions at equal $k$ are equal and opposite, so the net spin current comes from the different occupation of the two bands. The numerical output gives the remaining values.

## Computed values

```
Luttinger g1, g2, g3 (rough): 7.0, 2.1, 2.9
spherical average g: 2.580
k0: 0.5 1/nm;  field: 0.01 MV/cm;  T: 300 K
heavy, light mass: 0.543, 0.0822 m0
heavy, light energy: 17.5, 115.8 meV
heavy-light separation: 98.3 meV
force/(k0*separation): 0.0203
max curvature error, generic k: 1.2e-08 (k units)
heavy +helicity: curl -1.500, commutator -0.000, sum -1.500
light +helicity: curl -0.500, commutator 2.000, sum 1.500
heavy ordinary velocity: 1.065e+07 cm/s
light ordinary velocity: 7.039e+07 cm/s
anomalous speed at k0, both bands: 9.116e+05 cm/s
time for 45 deg turn: 0.329 ps
time for 60 deg turn: 0.570 ps
After 60 deg turn, law | full dynamics:
 start helicity +1.5: shift +2.598 | +2.588 nm
   helicity +1.500 | +1.499
 start helicity +0.5: shift -1.299 | -1.288 nm
   helicity -0.250 | -0.249
 start helicity -0.5: shift +1.299 | +1.288 nm
   helicity +0.250 | +0.249
 start helicity -1.5: shift -2.598 | -2.588 nm
   helicity -1.500 | -1.499
light +1/2, helicity held fixed: -2.598 nm
max shift error 1.5: 0.0610 nm; at field/4: 0.0153 nm
max shift error 0.5: 0.0609 nm; at field/4: 0.0153 nm
max transfer to other band, heavy: 1.23e-03
max transfer to other band, light: 1.23e-03
mobility (rough): 400 cm2/Vs; tau: 0.124 ps
turn of k in tau: 20.6 deg
heavy +3/2 shift in tau: +1.055 nm
light +1/2 shift in tau: -0.968 nm
 same, helicity held fixed: -1.055 nm
light helicity after tau: +0.376
collision broadening hbar/tau: 5.3 meV
kT: 25.9 meV; thermal heavy-hole k: 0.74 1/nm
optical phonon energy (rough): 36 meV
Warped heavy-hole radial curvature times k^2 (spherical 1.5):
 direction (1, 0, 0): 2.861
 direction (1, 1, 0): 1.233
 direction (1, 1, 1): 1.024
split-off energy (rough): 340 meV
six-band strength: heavy +1.500, light -1.217
six-band light-hole energy: 100.1 meV
packet k-width: 0.050 1/nm
packet r-width: 10.0 nm
packet-averaged curvature / central value: 1.000000
gap (rough): 1.42 eV; tunnel length: 1420 nm
midgap decay length, two-band: 1.27 nm
```
